Dear colleague,

The spectrum of a planar source, recorded far away, depends on the spatial coherence across the source. Below I derive the condition under which this spectrum is the same in every direction (Wolf's scaling law), then the shift of a line when the condition is broken, and then apply both to a model of your white phosphor LED behind a Fourier achromat.


1. Premises and conventions

The field is a scalar and statistically stationary. Its frequency components vary as exp(−iωt), and k = ω/c is the free-space wavenumber. The source is the plane z = 0, its points are two-dimensional vectors ρ, and it radiates into z > 0. A direction of observation is the unit vector s = (s⊥, cos θ), with |s⊥| = sin θ and 0 ≤ θ < π/2.

The cross-spectral density in the source plane is

W(ρ₁, ρ₂, ω) = ⟨U*(ρ₁, ω) U(ρ₂, ω)⟩,

and the spectral density is its diagonal, S(ρ, ω) = W(ρ, ρ, ω). Spectra are densities per unit angular frequency. A "maximum" below is a maximum on that scale, and when I label it by a wavelength I mean 2πc/ω at that frequency.

Two premises describe the source.

(a) Every source point has the same normalised spectrum: S(ρ, ω) = g(ρ) S₀(ω), where g is a dimensionless profile with ∫ g(ρ) d²ρ = A. For a uniformly bright patch with g = 1, A is its area.

(b) The spectral degree of coherence μ depends on the two points through their difference ρ' = ρ₂ − ρ₁, and g varies slowly over the distance at which μ falls off.

By definition W = √[S(ρ₁, ω) S(ρ₂, ω)] μ. With the midpoint R = (ρ₁ + ρ₂)/2, premise (b) lets me replace √[g(ρ₁) g(ρ₂)] by g(R). This gives the quasi-homogeneous form

W(ρ₁, ρ₂, ω) = S₀(ω) g(R) μ(ρ', ω),  μ(0, ω) = 1.   (1)

The Fourier transform of μ is taken as

μ~(f, ω) = ∫ μ(ρ', ω) exp(−i f·ρ') d²ρ',

so the inverse transform carries the factor 1/(2π)².


2. From the source plane to the far zone

For an outgoing field that is known on the plane z = 0, the first Rayleigh diffraction formula gives

U(r, ω) = −(1/2π) ∫ U(ρ, ω) ∂/∂z [exp(ikD)/D] d²ρ,

where D is the distance from the source point ρ to the field point r = r s. The derivative is

∂/∂z [exp(ikD)/D] = (z/D)(ik − 1/D) exp(ikD)/D.

Let r grow while the source stays fixed. Then z/D tends to cos θ, the term 1/D vanishes beside k, and the D in the denominator may be replaced by r. The phase needs more care, because kD is multiplied by i and not divided by r. From D² = r² − 2r s⊥·ρ + ρ²,

D = r − s⊥·ρ + [ρ² − (s⊥·ρ)²]/(2r) + … .

The third term tends to zero as r grows. What matters for the spectral density is its difference between two source points. With ρ₁ = R − ρ'/2 and ρ₂ = R + ρ'/2, that difference produces the phase

k [R·ρ' − (s⊥·R)(s⊥·ρ')]/r,

whose magnitude is at most k|R||ρ'|/r. The bound holds because the quadratic form in the bracket has the eigenvalues 1 and cos²θ. I shall evaluate this bound for your geometry in section 7.

In the far zone, then,

U(r s, ω) = −(ik cos θ/2π) [exp(ikr)/r] ∫ U(ρ, ω) exp(−ik s⊥·ρ) d²ρ.   (2)

Multiply (2) by its complex conjugate and average. The factor exp(ikr) cancels, and

S(r s, ω) = (k/2πr)² cos²θ ∫∫ W(ρ₁, ρ₂, ω) exp[−ik s⊥·(ρ₂ − ρ₁)] d²ρ₁ d²ρ₂.   (3)

Insert (1) and change variables from (ρ₁, ρ₂) to (R, ρ'). The Jacobian is 1, because each Cartesian component transforms with determinant of modulus 1. The double integral separates: the integral of g over R gives A, and the integral over ρ' gives μ~ at the spatial frequency k s⊥. Therefore

S(r s, ω) = (k/2πr)² A cos²θ S₀(ω) μ~(k s⊥, ω).   (4)

The frequency enters (4) in three places besides S₀: through the factor k², through the argument k s⊥, and through any dependence of μ itself on ω. The factor cos²θ is common to all frequencies and drops out of a normalised spectrum.


3. The scaling law

Suppose that the degree of coherence depends on position and frequency through the product kρ' alone:

μ(ρ', ω) = h(kρ').   (5)

Put v = kρ' in the Fourier integral, so that d²ρ' = d²v/k²:

μ~(k s⊥, ω) = ∫ h(kρ') exp(−ik s⊥·ρ') d²ρ' = (1/k²) ∫ h(v) exp(−i s⊥·v) d²v = h~(s⊥)/k².

The factor 1/k² cancels the k² in (4), and

S(r s, ω) = [A cos²θ/(4π²r²)] h~(s⊥) S₀(ω).   (6)

Direction and frequency have separated. On dividing by ∫ S dω, everything before S₀ cancels. In each direction with h~(s⊥) ≠ 0 the normalised far-zone spectrum is S₀(ω)/∫ S₀ dω, the normalised spectrum of the source itself. Condition (5) is Wolf's scaling law, and it is sufficient for a spectrum that does not depend on direction.

The converse requires one further premise: μ~(f, ω) vanishes for |f| > k, so that the correlations have no spatial frequencies beyond those that reach the far zone. Assume that the normalised far-zone spectrum is the same in all directions. Then S(r s, ω) is a product of a function of direction and a function of frequency. By (4), at every frequency where S₀ is not zero,

k² μ~(k s⊥, ω) = C(ω) H(s⊥),  |s⊥| < 1.

Invert the transform and substitute f = k u, with d²f = k² d²u:

μ(ρ', ω) = (1/2π)² ∫ μ~(k u, ω) exp(ik u·ρ') k² d²u = [C(ω)/(2π)²] ∫ H(u) exp(ik u·ρ') d²u,

where both integrals run over |u| < 1. At ρ' = 0 the left side equals 1 and the last integral does not depend on frequency, so C is a constant. What remains on the right is a function of kρ' alone, which is (5). Under the added premise, the scaling law is thus also necessary.


4. A coherence width that does not follow the wavelength

Now take a Gaussian degree of coherence,

μ(ρ') = exp[−ρ'²/(2σ²)],   (7)

with σ the same at all frequencies of interest. This is a function of ρ' and not of kρ', so it violates (5). For each Cartesian component, completing the square gives

∫ exp[−x²/(2σ²)] exp(−ifx) dx = √(2π) σ exp(−f²σ²/2).

The product of the two components at |f| = k sin θ is

μ~(k s⊥) = 2πσ² exp(−k²σ² sin²θ/2).

Equation (4) becomes

S(r s, ω) = [Aσ² cos²θ/(2πr²)] S₀(ω) M(k, θ),  M = k² exp(−k²σ² sin²θ/2).   (8)

The function M is the spectral modifier. On the axis it is k² and favours high frequencies. Away from the axis the exponential favours low frequencies, and the two tendencies compete.

The angular integral of (8) shows what this competition does to the total power. Let μ~ be concentrated at small angles, replace cos θ by 1, and extend the integral over s⊥ to the whole plane. The solid angle element is then d²s⊥, and

∫ r² S d²s⊥ = A S₀(ω) k²σ² ∫ exp(−k²σ²u²/2) u du = A S₀(ω),

with u running from 0 to ∞. In this small-angle limit the coherence leaves the angle-integrated spectrum equal to that of the source. It distributes the frequencies differently over the directions.


5. The direction and size of the shift

Let S₀ have a smooth maximum at ω_c, write k_c = ω_c/c, and define the dimensionless number

q = k_c σ sin θ.

The logarithmic slope of the modifier is

d ln M/dk = 2/k − kσ² sin²θ = (2 − k²σ² sin²θ)/k.   (9)

At ω_c the slope of S₀ vanishes, so the slope of ln S there comes from M alone:

∂ ln S/∂ω at ω_c = (2 − q²)/ω_c.   (10)

For q < √2 the far-zone spectrum is still rising at the old line centre. For q > √2 it is already falling there.

To turn this slope into a statement about the position of the maximum, let S₀ be an integrable line whose logarithm is concave. The second derivative of ln M with respect to k is −2/k² − σ² sin²θ, which is negative. Hence ln S is strictly concave and S has one maximum. It lies above ω_c if (10) is positive and below ω_c if (10) is negative:

k_c σ sin θ < √2: shift to the blue;
k_c σ sin θ = √2: no shift;
k_c σ sin θ > √2: shift to the red.   (11)

For the size of the shift, take a Gaussian line,

S₀(ω) ∝ exp[−(ω − ω_c)²/(2Γ²)],

and use X = ω/ω_c and δ = Γ/ω_c. Up to factors without X,

ln S = 2 ln X − q²X²/2 − (X − 1)²/(2δ²).

Set the derivative to zero:

2/X − q²X − (X − 1)/δ² = 0.

Multiplication by Xδ² gives the quadratic equation

(1 + δ²q²)X² − X − 2δ² = 0.

The product of its roots is negative, so one root is positive, and this root is the maximum:

X = {1 + √[1 + 8δ²(1 + δ²q²)]} / [2(1 + δ²q²)].   (12)

At X = 1 the left side of the quadratic equals δ²(q² − 2). Since that parabola opens upwards and is negative between its roots, the positive root exceeds 1 precisely when q² < 2. This reproduces (11) for a Gaussian line of any width.

To first order in δ², put X = 1 + δ²Y into the quadratic. The terms of order δ² give 2Y + q² − Y − 2 = 0, so Y = 2 − q² and

(ω_max − ω_c)/ω_c = δ²(2 − q²) + terms of order δ⁴.   (13)

The relative shift is thus quadratic in the relative linewidth. At equal q, a broad phosphor band moves by a larger fraction of its frequency than a narrow pump line, to this order.


6. Why the lens system decides

Let the LED be imaged onto the front focal plane of a lens system, and let a mask there give the image a Gaussian brightness profile. I treat this image as a spatially incoherent primary source with the same normalised spectrum at every point ξ:

W_p(ξ₁, ξ₂, ω) = S_p(ω) exp[−ξ₁²/(2w²)] δ(ξ₂ − ξ₁),

where δ( ) is the two-dimensional delta function. Constant factors are absorbed in S_p. In the paraxial approximation, a loss-free system of focal length F carries the field to its back focal plane by

U(ρ, ω) = [k/(2πiF)] ∫ U_p(ξ, ω) exp(−ik ξ·ρ/F) d²ξ,

up to a phase that depends on frequency alone and cancels in W. The delta function removes one of the two source integrals:

W(ρ₁, ρ₂, ω) = (k/2πF)² S_p(ω) ∫ exp[−ξ²/(2w²)] exp(−ik ξ·ρ'/F) d²ξ.

The Gaussian integral of section 4, with w in place of σ, then yields

W = (k/2πF)² 2πw² S_p(ω) exp[−k²w²ρ'²/(2F²)].

From this I read off the two quantities that the theory needs:

S₀(ω) ∝ (k/F)² S_p(ω),  σ = F/(kw).   (14)

A window in the back focal plane limits the secondary source. Let its amplitude transmission be exp[−ρ²/(4L²)]. Since ρ₁² + ρ₂² = 2R² + ρ'²/2, the two transmissions multiply to exp[−R²/(2L²)] exp[−ρ'²/(8L²)]. The first factor is g(R), with A = 2πL². The second changes the width of the ρ'-dependence from σ to σ_e, where 1/σ_e² = 1/σ² + 1/(4L²). For L much larger than σ this returns to σ, and W has the form (1).

Now compare two lens systems.

Ordinary lens: F does not depend on frequency. Then σ is proportional to 1/k, μ = exp[−(kρ')²w²/(2F²)] is a function of kρ', and the scaling law (5) holds. The normalised spectrum in every far-zone direction is that of the back focal plane, which by (14) is proportional to k²S_p(ω).

Fourier achromat: the scale F/k of the Fourier transform is the same for all frequencies in the band, so F(k) = F₀k/k₀, where F₀ is the focal length at the design wavenumber k₀. Then

σ = F₀/(k₀w),  S₀(ω) ∝ S_p(ω).   (15)

The coherence width is fixed, the scaling law is broken, and (8) to (13) apply with the spectrum of the LED image as S₀.

The exponent in (8) has a direct meaning here. Since kσ = F(k)/w, it equals −F(k)² sin²θ/(2w²), which is the exponent of the brightness profile at the radius ξ = F(k) sin θ. In a given direction θ > 0, the achromat draws the higher frequencies from farther out on the mask, where the image is dimmer. The ordinary lens draws all frequencies from the same radius.


7. Numbers for a model of your LED

I describe the white LED by two Gaussian bands in angular frequency. The phosphor band has an assumed centre at 560 nm and an assumed relative width Γ/ω_c of 0.1. The blue pump line has an assumed centre at 450 nm, an assumed relative width of 0.02, and an assumed peak height of 2 times that of the phosphor band. The achromat has an assumed focal length F₀ of 200 mm at an assumed design wavelength of 550 nm. The mask has an assumed width w of 2 mm, the window an assumed width L of 0.5 mm, and the detector stands at an assumed distance of 2 m. The results are those of this model.

The coherence width from (15) is

σ = F₀/(k₀w) = 8.75 µm.

The window reduces it by the fraction 1 − σ_e/σ = 3.8 × 10⁻⁵, which I drop. The phase bound of section 2, taken at |R| = L, |ρ'| = σ and the centre of the phosphor band, is 0.025 rad.

By (11), the phosphor band does not shift in the direction

sin θ₀ = √2/(k_c σ) = 0.0144,  θ₀ = 0.825°.

For a direction beyond it I choose sin θ = 0.025, that is θ = 1.43°, where q = 2.46. Equation (12) gives X = 1.0196 on the axis and X = 0.96273 in the chosen direction.

The pump line adds to the spectrum, so I also solved ∂S/∂ω = 0 numerically for the sum of both bands near the phosphor centre. The maxima agree with (12) to the digits shown. The second quantity in the list below is the spectral density at the pump centre divided by that at the phosphor centre, relative to its value on the axis. By (8) this relative ratio is

B = exp[−(k_b² − k_c²)σ² sin²θ/2],

with k_b the wavenumber of the pump centre. It does not depend on the assumed peak heights.

Fourier achromat:
θ = 0: phosphor maximum at 549.2 nm, B = 1
θ = 0.825°: phosphor maximum at 560.0 nm, B = 0.578
θ = 1.43°: phosphor maximum at 581.7 nm, B = 0.191

Ordinary lens of fixed focal length F₀, same LED image and mask:
all three directions: phosphor maximum at 549.2 nm, B = 1

The entry for the ordinary lens follows from section 6: its far-zone spectrum is proportional to k²S_p(ω) in every direction, and this is also the spectrum that the achromat sends along the axis. As you move the detector from the axis to the largest angle in the list, the phosphor maximum behind the achromat moves by 32.5 nm towards the red, and the pump light loses weight against the phosphor light by the factor 0.191. Behind the ordinary lens, the same movement of the detector leaves the normalised spectrum unchanged.